# Matched E and 1/E Breakdown Laws Still Predict Different Lifetimes

Let $E>0$ be the magnitude of the electric field in an oxide film and $t(E)$ its breakdown lifetime, taken as the Weibull scale, the time by which about 63% of the samples have failed. Temperature, oxide, area and polarity are held fixed unless a change is stated. Two laws are compared:

$$
t_E(E)=A\,e^{-\gamma E},\qquad t_R(E)=C\,e^{G/E}.
$$

The first is the E law, the second the 1/E or reciprocal law. The constants $A$ and $C$ are times, $\gamma$ is an inverse field and $G$ is a field. Logarithms are natural, so $\gamma$ is a natural-log slope. A slope quoted in decades per unit field must be multiplied by $\ln 10$ before it is used here. Both laws are required to have the same lifetime $t_0$ and the same slope at a stress field $E_0$:

$$
t_E(E_0)=t_R(E_0)=t_0,\qquad
\left.\frac{d\ln t_E}{dE}\right|_{E_0}=\left.\frac{d\ln t_R}{dE}\right|_{E_0}=-\gamma .
$$

## The belief and its appeal

The belief is that two laws matched in this way are equivalent for practical purposes. They reproduce the same measured lifetime and the same field acceleration, so the choice between them looks like a matter of convenience.

There is a sound observation behind this. Close to $E_0$ the laws do agree, and measurements are made where breakdown is fast enough to observe. But a lifetime and a slope fix only the tangent to the curve of $\ln t$ against $E$. An extrapolation also depends on how the curve bends away from that tangent.

## What matching fixes

Taking logarithms and differentiating gives

$$
\frac{d\ln t_E}{dE}=-\gamma,\qquad \frac{d\ln t_R}{dE}=-\frac{G}{E^2}.
$$

Equality of the slopes at $E_0$ requires $G/E_0^2=\gamma$, hence

$$
G=\gamma E_0^2 .
$$

Equality of the lifetimes fixes the prefactors, $A=t_0e^{\gamma E_0}$ and $C=t_0e^{-G/E_0}=t_0e^{-\gamma E_0}$. Substitution gives

$$
\ln\frac{t_E}{t_0}=\gamma(E_0-E),
$$

$$
\ln\frac{t_R}{t_0}=\gamma E_0^2\left(\frac1E-\frac1{E_0}\right)
=\gamma E_0\,\frac{E_0-E}{E}.
$$

Subtract the first line from the second and take out the common factor:

$$
\ln\frac{t_R}{t_E}=\gamma(E_0-E)\left(\frac{E_0}{E}-1\right)
=\gamma\,\frac{(E_0-E)^2}{E}.
$$

Therefore

$$
\boxed{\frac{t_R(E)}{t_E(E)}=\exp\!\left[\frac{\gamma(E_0-E)^2}{E}\right]}
$$

The laws differ by this factor, which is a ratio of lifetimes and not a subtraction. The square makes it larger than one on both sides of $E_0$, so the reciprocal law predicts the longer life at higher fields as well as at lower ones.

The role of curvature can be made explicit. Let $D(E)=\ln(t_R/t_E)$. Matching gives $D(E_0)=D'(E_0)=0$. Integration by parts then yields

$$
\int_E^{E_0}(x-E)D''(x)\,dx
=\big[(x-E)D'(x)\big]_E^{E_0}-\int_E^{E_0}D'(x)\,dx=D(E).
$$

The E law has no curvature, while the reciprocal law has $D''(x)=2\gamma E_0^2/x^3$. Thus

$$
\begin{aligned}
D(E)&=2\gamma E_0^2\left[-\frac1x+\frac{E}{2x^2}\right]_E^{E_0}\\
&=2\gamma E_0^2\left(\frac1{2E}-\frac1{E_0}+\frac{E}{2E_0^2}\right)
=\gamma\frac{(E_0-E)^2}{E}.
\end{aligned}
$$

The whole disagreement is accumulated curvature, and the factor $1/x^3$ makes the curvature grow towards low field.

Two limits show how different the laws are. As $E\to0$, the E law tends to the finite time $t_0e^{\gamma E_0}$, whereas the reciprocal law diverges. As $E\to\infty$, the E law tends to zero, whereas the reciprocal law tends to $t_0e^{-\gamma E_0}$. These are properties of the formulas; neither limit is a claim about a real film.

## A number for a gate oxide

Take round parameters in the rough regime of a 10 nm thermal silicon dioxide gate oxide: $E_0=10$ MV/cm, $E=5$ MV/cm, $\gamma=3.5$ cm/MV and $t_0=100$ s, with stress and use both at 398 K. Matching gives $G=3.5\times10^2=350$ MV/cm. The two lifetimes at the use field are

$$
t_E=100\,e^{3.5\times5}\ \text{s}=100\,e^{17.5}\ \text{s}=3.98\times10^9\ \text{s},
$$

$$
t_R=100\,e^{3.5\times10\times5/5}\ \text{s}=100\,e^{35}\ \text{s}=1.59\times10^{17}\ \text{s}.
$$

These are about 126 years and $5.0\times10^9$ years. Their ratio is $e^{17.5}=4.0\times10^7$, or 7.6 decades. The second lifetime is a formal extrapolation, not a forecast that a device will survive for billions of years.

The disagreement also matters when a field is chosen for a required life. Inverting the two laws gives

$$
E_E=E_0-\frac{\ln(t/t_0)}{\gamma},\qquad
\frac1{E_R}=\frac1{E_0}+\frac{\ln(t/t_0)}{\gamma E_0^2}.
$$

Ten years is $3.156\times10^8$ s, so $\ln(t/t_0)=14.965$. The E law allows $10-14.965/3.5=5.72$ MV/cm. The reciprocal law gives $1/E_R=0.1+14.965/350=0.1428$ cm/MV, or 7.00 MV/cm.

A product usually has more oxide area than a test capacitor and must meet a smaller failed fraction. For independent Weibull failures with slope $\beta$, an area ratio $a$ and a permitted failed fraction $f$, the time $t_f$ satisfies $1-f=\exp[-a(t_f/t)^\beta]$. Solving for it gives

$$
\frac{t}{t_f}=\left[\frac{a}{-\ln(1-f)}\right]^{1/\beta}.
$$

With the rough value $\beta=5$, and with $a=10^4$ and $f=10^{-4}$, both lifetimes fall by a factor of 39.8. Their ratio is unchanged as long as both laws are given the same $\beta$ at the use field. The decision at 5 MV/cm is nevertheless affected: the E-law life becomes about 3 years and misses a ten-year target, while the reciprocal-law life still meets it by a wide margin. The E-law verdict depends on the rough $\beta$: above $\beta\approx7.3$ the target is met.

## Why the stress data look reassuring

For $|E-E_0|\ll E_0$, the denominator in the exponent can be replaced by $E_0$:

$$
\ln\frac{t_R}{t_E}\simeq\frac{\gamma(E_0-E)^2}{E_0}.
$$

There is no first-order term. If reciprocal-law lifetimes are calculated at five equally spaced fields from 9.5 to 10.5 MV/cm and a straight line is fitted to $\ln t$, the largest residual is 0.045, about 4.5% in lifetime. A good linear fit in this window is therefore weak evidence for a linear law at 5 MV/cm.

Compare that residual with the scatter of breakdown times. A Weibull lifetime can be written as $t\,X^{1/\beta}$, where $X$ has a unit exponential distribution. Since the mean of $X^q$ is $\Gamma(1+q)$, the variance of $\ln X$ is the second derivative of $\ln\Gamma(1+q)$ at $q=0$, which is $\pi^2/6$. The standard deviation of the log lifetime is therefore

$$
s=\frac{\pi}{\beta\sqrt6}=0.257\quad\text{for }\beta=5.
$$

To look for curvature, measure the mean log lifetime at $E_0-h$, $E_0$ and $E_0+h$, with $h=0.5$ MV/cm, and combine the three means with weights $1,-2,1$. The E law predicts zero. The reciprocal law predicts

$$
\Delta=\gamma h^2\left(\frac1{E_0-h}+\frac1{E_0+h}\right)
=0.875\left(\frac1{9.5}+\frac1{10.5}\right)=0.175.
$$

With $n$ independent samples per field, the variance of the combination is $(1+4+1)s^2/n=6s^2/n$. Setting $\Delta$ equal to three standard errors gives

$$
n=6\left(\frac{3s}{\Delta}\right)^2,
$$

which is 115.4 with unrounded $s$ and $\Delta$, so this estimator takes 116 capacitors at each field. A maximum-likelihood fit of the three Weibull scales with a common $\beta$ is more efficient: $s$ is replaced by $1/\beta=0.2$, and 71 per field suffice. This makes the expected signal three standard errors; it does not guarantee that every such experiment will exceed that threshold. It also assumes a common $\beta$ and complete failure data.

A lower stress field is more informative. To find where the predictions differ by a factor $R$, put $L=\ln R$ and solve $\gamma(E_0-E)^2=LE$:

$$
E^2-\left(2E_0+\frac L\gamma\right)E+E_0^2=0.
$$

The root below $E_0$ is

$$
E=E_0+\frac{L}{2\gamma}-\sqrt{\frac{E_0L}{\gamma}+\frac{L^2}{4\gamma^2}} .
$$

For $R=10$ this is 7.74 MV/cm. The predicted lifetimes there are $2.70\times10^5$ s and $2.70\times10^6$ s, roughly 3 and 31 days. Such a test can separate these two matched predictions at that field. It cannot show that the favoured law continues unchanged down to 5 MV/cm. Nor are these the only candidates: a power law $t_0(E_0/E)^{35}$, matched in the same way, lies between them, a factor of 2.9 above the E law and 3.5 below the reciprocal law at 7.74 MV/cm.

## Mechanism does not follow from matching

The E law arises if a bond-breaking barrier falls linearly with field. With a zero-field barrier $H$ and a lowering $pE$, the lifetime varies as $\exp[(H-pE)/(kT)]$, so $\gamma=p/(kT)$.

A reciprocal field arises from tunnelling. Let $\phi$ be the barrier height, $m$ the tunnelling mass and $e$ the elementary charge. For a triangular barrier the semiclassical exponent is

$$
\frac{2}{\hbar}\int_0^{\phi/(eE)}\sqrt{2m(\phi-eEx)}\,dx
=\frac{2\sqrt{2m}}{\hbar}\,\frac{2\phi^{3/2}}{3eE}
=\frac BE,
$$

with $B=4\sqrt{2m}\,\phi^{3/2}/(3e\hbar)$. If breakdown requires a fixed injected charge, lifetime is inversely proportional to current and contains $e^{B/E}$. Rough silicon dioxide values, $\phi=3.1$ eV and $m=0.42$ electron masses, give $B=242$ MV/cm. The matched $G$ is 350 MV/cm, which leaves 108 MV/cm when the tunnelling exponent alone is counted and the field dependence of the current's prefactor is ignored. A further field-activated step could be assigned this remainder, but matching does not establish that such a step exists.

The triangular barrier requires the tunnelling distance to fit inside the film. At 5 MV/cm it is 6.2 nm, less than the 10 nm thickness. Below 3.1 MV/cm it would exceed the thickness, and this derivation of the reciprocal law would fail before its zero-field divergence was reached. The derivation also ignores temperature. At 398 K, electrons tunnelling from above the Fermi level raise the current about fourfold at 5 MV/cm, about 18-fold at 4 MV/cm and about a thousandfold at 3.3 MV/cm, so the simple form $e^{B/E}$ already fails near 4 MV/cm.

## How far real effects move the example

The parameters are rough values for a thermal oxide, and 10 MV/cm is a severe stress, close to the strength of good material. An electron crossing the film at that field without energy loss would arrive with about $10-3.1=6.9$ eV above the oxide conduction-band edge, if it started near the cathode Fermi level. This is below the rough 9 eV gap, so this simple energy estimate does not call for band-to-band ionization inside the oxide. It says nothing against ionization in a silicon anode, where the same electron would lie about 10 eV above the conduction-band edge.

Temperature is the largest of the corrections estimated here. In the thermochemical E law, $p=0.120$ eV per MV/cm. With an assumed $H=2.0$ eV, the activation energy at 5 MV/cm is $2.0-0.60=1.4$ eV. Use at 328 K instead of 398 K then lengthens the E-law life by a factor of about $6\times10^3$. The boxed ratio does not apply to laws evaluated at different temperatures. If both laws were matched afresh at 328 K, the thermochemical slope to use would be 4.25 cm/MV.

Trapped charge affects the reciprocal law through the cathode field. Consider $N=10^{12}$ electrons per cm² in a sheet at mid-thickness, with the voltage held fixed. The field jumps by $eN/\varepsilon$ across the sheet, where $\varepsilon=3.9\,\varepsilon_0$ is the static permittivity, while the average over the two halves stays fixed. The cathode field therefore falls by $eN/(2\varepsilon)=0.23$ MV/cm. With $G$ unchanged, putting the cathode field into the reciprocal law lengthens the life by a factor of 2.3 at stress and 30 at use. The second factor is an overestimate: at use the tunnelling path is longer than 6 nm and runs past the sheet at 5 nm, into the half of the film where the field is raised; following the actual field profile, with the exponent scaled by $G/B$, gives about 15. These factors are relative to a trap-free film. If the measured $t_0$ and $\gamma$ already include the trapped charge, the law must be matched again in the cathode field, and the life at use then changes by a factor of only about 2.3.

Three refinements of tunnelling are smaller. The current carries a prefactor $E^2$, which adds $-2\ln E$ to $\ln t$. Matching the slope again reduces $G$ by $2E_0=20$ MV/cm, so $\ln t_R$ at use changes by $2\ln2-20(1/5-1/10)=-0.61$, a factor of 0.54. The image force, with the slope matched again and a rough optical permittivity of 2.15, gives a factor of 1.10. The thermal spread of the electron supply at 398 K, again with the slope rematched, gives a factor of about 0.59.

Measurement error matters too. With $t_0$ fixed, a slope 5% steeper multiplies the E-law life at use by $e^{0.875}=2.4$ and the reciprocal-law life by $e^{1.75}=5.8$.

Taken one at a time, these changes are smaller than the factor of $4.0\times10^7$ between the matched laws. They are not a complete error budget: early failures from defects, a change of mechanism and a field-dependent Weibull slope have not been sized. Within the model, a common tangent at 10 MV/cm leaves the lifetime at 5 MV/cm undecided until lower-field data or an independently supported mechanism constrains the curvature over the whole interval between these fields.

## Computed results

```
Stress field: 10 MV/cm
Use field: 5 MV/cm
Lifetime slope gamma: 3.5 cm/MV
Same slope in decades: 1.52 decades per MV/cm
Lifetime at stress: 100 s
Oxide thickness: 10 nm
Stress and reference use temperature: 398 K
Matched 1/E constant G: 350 MV/cm
E-law lifetime at use: 3.982e+09 s
E-law lifetime at use, converted: 126.2 years
1/E-law lifetime at use: 1.586e+17 s
1/E-law lifetime at use, converted: 5.026e+09 years
Natural log of lifetime ratio: 17.5
Lifetime ratio: 3.982e+07
Lifetime ratio in decades: 7.6 decades
Ten-year field, E law: 5.724 MV/cm
Ten-year field, 1/E law: 7.005 MV/cm
Field of tenfold disagreement: 7.743 MV/cm
E-law lifetime there: 2.696e+05 s
1/E-law lifetime there: 2.696e+06 s
Fit window lower field: 9.5 MV/cm
Fit window upper field: 10.5 MV/cm
Largest ln-lifetime fit residual: 0.04453
Weibull slope, rough: 5
Standard deviation of ln lifetime: 0.2565
Three-field curvature contrast: 0.1754
Samples per field for three sigma: 116
SiO2 barrier, rough: 3.1 eV
Tunnelling mass / electron mass, rough: 0.42
Tunnelling constant B: 241.6 MV/cm
Remaining constant G-B: 108.4 MV/cm
1/E lifetime factor from E^2 prefactor: 0.5413
Optical relative permittivity, rough: 2.15
1/E lifetime factor from image force: 1.098
Trapped electron density, assumed: 1e+12 cm^-2
Static relative permittivity, rough: 3.9
Cathode field drop from trapping: 0.232 MV/cm
1/E lifetime factor from trapping at stress: 2.296
1/E lifetime factor from trapping at use: 30.14
Zero-field bond barrier, rough: 2 eV
Barrier lowering per field: 0.12 eV per MV/cm
E-law activation energy at use: 1.4 eV
Cooler use temperature: 328 K
Gamma at cooler temperature: 4.247 cm/MV
E-law lifetime factor from cooling: 6065
Assumed slope error: 5 %
E-law lifetime factor from slope error: 2.399
1/E-law lifetime factor from slope error: 5.755
Use area / test area: 1e+04
Permitted failed fraction: 0.0001
Common lifetime reduction, area and fraction: 39.81
Tunnelling distance at use: 6.2 nm
Ballistic energy limit at stress: 6.9 eV
SiO2 band gap, rough: 9 eV
```
